# Finite step barrier at a jellium surface: phase shift and neutral step position

**Model and conventions.**

- Independent electrons of mass $m$ and spin 1/2 at zero temperature. Energies are measured from the bottom of the well.
- A uniform positive background of number density $\bar n$ fills $z<0$. Its edge $z=0$ is the jellium edge.
- The potential energy is $0$ for $z<a$ and $V_0$ for $z>a$. Positive $a$ puts the step on the vacuum side of the jellium edge. Distance from the step is $x=z-a$.
- Wave numbers: $E_F=\hbar^2k_F^2/2m$ and $V_0=\hbar^2k_0^2/2m$. The work function of the model is $W=V_0-E_F$, so
$$k_0^2=\frac{2m(E_F+W)}{\hbar^2}.$$
- $W>0$, hence $k_F<k_0$. The case $W=0$ is taken as a limit.
- The step shape is prescribed. Its position $a$ is fixed by charge neutrality.

In atomic units ($\hbar=m=1$) the step height reads $V_0=k_0^2/2$.

## Problem 1. Phase shift

An electron moves towards the step with normal wave number $k$, where $0<k<k_0$. Write the state inside as $\psi_k=\sqrt2\,\sin(\delta-kx)$ and find $\delta(k)$.

**Solution.** Motion parallel to the surface separates off. For $x>0$ the normal equation is $\psi''=\kappa^2\psi$ with
$$\kappa=\sqrt{k_0^2-k^2}.$$
The bounded solution that is continuous at $x=0$ is $\psi_k=\sqrt2\,\sin\delta\;e^{-\kappa x}$.

Continuity of the slope at $x=0$ requires
$$-k\cos\delta=-\kappa\sin\delta\quad\Rightarrow\quad \tan\delta=\frac{k}{\kappa}.$$
Since $k^2+\kappa^2=k_0^2$, the branch $0<\delta<\pi/2$ gives
$$\boxed{\delta(k)=\arcsin\frac{k}{k_0}},\qquad \cos\delta=\frac{\kappa}{k_0}.$$
For $k_0\to\infty$ at fixed $k$, $\delta\to0$ and the state has a node at the step, as at a hard wall.

## Problem 2. Density as a sum over normal wave numbers

Express the electron density $n(x)$ through $|\psi_k|^2$. Find its value deep inside.

**Solution.** Take a slab of thickness $L$ and let $L\to\infty$ at fixed $x$.

1. Normal wave numbers are spaced by $\pi/L$ to leading order, so a sum over them becomes $(L/\pi)\int dk$.
2. Inside, $|\psi_k|^2=1-\cos(2kx-2\delta)$ has mean 1. The normalised normal density is therefore $|\psi_k|^2/L$ to leading order.
3. For given $k$, the parallel wave vectors fill a disc of area $\pi(k_F^2-k^2)$. With two spins this gives, per unit surface area,
$$2\cdot\frac{\pi(k_F^2-k^2)}{4\pi^2}=\frac{k_F^2-k^2}{2\pi}$$
electrons.

The product of the three factors is
$$n(x)=\frac{1}{2\pi^2}\int_0^{k_F}(k_F^2-k^2)\,|\psi_k(x)|^2\,dk .$$
For $x\to-\infty$ the cosine term integrates to zero by the Riemann–Lebesgue lemma. What remains is
$$n(-\infty)=\frac{1}{2\pi^2}\int_0^{k_F}(k_F^2-k^2)\,dk=\frac{k_F^3}{3\pi^2}.$$
The bulk is neutral, so this equals the background density: $\bar n=k_F^3/3\pi^2$.

## Problem 3. Excess carried by one normal state

Compare $|\psi_k|^2$ with a uniform density 1 that stops at the step. Down to depth $\ell$, the excess is
$$N_k(\ell)=\int_{-\ell}^0\left(|\psi_k|^2-1\right)dx+\int_0^\infty|\psi_k|^2\,dx .$$
Evaluate it and relate it to the phase shift.

**Solution.** The inner part is
$$-\int_{-\ell}^0\cos(2kx-2\delta)\,dx=\frac{\sin2\delta}{2k}-\frac{\sin(2k\ell+2\delta)}{2k}.$$
The tail contributes
$$2\sin^2\delta\int_0^\infty e^{-2\kappa x}dx=\frac{\sin^2\delta}{\kappa}.$$
Insert $\sin\delta=k/k_0$ and $\cos\delta=\kappa/k_0$. The terms that do not depend on $\ell$ add up to
$$\frac{\kappa}{k_0^2}+\frac{k^2}{k_0^2\kappa}=\frac{\kappa^2+k^2}{k_0^2\kappa}=\frac1\kappa .$$
Differentiating the phase shift gives the same quantity:
$$\frac{d\delta}{dk}=\frac{1}{\sqrt{k_0^2-k^2}}=\frac1\kappa .$$
Hence
$$N_k(\ell)=\frac{d\delta}{dk}-\frac{\sin(2k\ell+2\delta)}{2k}.$$

## Problem 4. The term from small wave numbers

The last term of $N_k(\ell)$ oscillates ever faster in $k$ as $\ell$ grows, but it carries a factor $1/k$. Find
$$J=\lim_{\ell\to\infty}\int_0^{k_F}(k_F^2-k^2)\,\frac{\sin(2k\ell+2\delta)}{2k}\,dk .$$

**Solution.** Expand the sine, using $\sin2\delta=2k\kappa/k_0^2$ and $\cos2\delta=1-2k^2/k_0^2$.

*Part with $\cos2k\ell$.* Its coefficient is $(k_F^2-k^2)\kappa/k_0^2$, which is bounded. The integral vanishes for $\ell\to\infty$ by the Riemann–Lebesgue lemma.

*Part with $\sin2k\ell$.* Its coefficient is
$$\frac{(k_F^2-k^2)(1-2k^2/k_0^2)}{2k}=\frac{k_F^2}{2k}-\frac k2\left(1+\frac{2k_F^2}{k_0^2}-\frac{2k^2}{k_0^2}\right).$$
The second piece is bounded and drops out by the same lemma. The first piece survives. With $t=2k\ell$,
$$\frac{k_F^2}{2}\int_0^{2k_F\ell}\frac{\sin t}{t}\,dt\;\to\;\frac{k_F^2}{2}\cdot\frac\pi2 .$$
Therefore
$$J=\frac{\pi k_F^2}{4}.$$
The value does not depend on $k_0$.

## Problem 5. Neutrality fixes the step

(a) Find the excess $\Sigma$ of electrons per unit area over a uniform density $\bar n$ that stops at the step.

(b) Find the position $a$ that makes the surface neutral.

(c) The step is put at $z=b$ instead. Find the surplus of electrons per unit area.

**Solution.** (a) Weight $N_k(\ell)$ as in Problem 2 and let $\ell\to\infty$:
$$\Sigma=\frac1{2\pi^2}\left[\int_0^{k_F}\frac{k_F^2-k^2}{\sqrt{k_0^2-k^2}}\,dk-\frac{\pi k_F^2}{4}\right].$$

(b) Count charges per unit area in the region $x>-\ell$.

- Electrons: $\bar n\ell+\Sigma$ for $\ell\to\infty$.
- Background, which ends at $x=-a$: $\bar n(\ell-a)$.

Equality demands $\Sigma=-\bar n a$. Dividing by $\bar n=k_F^3/3\pi^2$ gives
$$a=\frac{3\pi}{8k_F}-\frac{3}{2k_F^3}\int_0^{k_F}\frac{k_F^2-k^2}{\sqrt{k_0^2-k^2}}\,dk .$$

(c) The potential depends on $x$ alone, so $\Sigma$ does not change when the step is moved. The background now ends at $x=-b$. The surplus of electrons is
$$\Sigma+\bar n b=\bar n(b-a).$$
A step too far out collects too many electrons.

## Problem 6. Closed form

Evaluate the integral in Problem 5(b).

**Solution.** Two elementary integrals are needed, with $\theta_F=\arcsin(k_F/k_0)=\delta(k_F)$:
$$\int_0^{k_F}\frac{dk}{\sqrt{k_0^2-k^2}}=\theta_F,$$
$$\int_0^{k_F}\frac{k^2\,dk}{\sqrt{k_0^2-k^2}}=\frac{k_0^2}{2}\theta_F-\frac{k_F}{2}\sqrt{k_0^2-k_F^2}.$$
Multiply the first by $k_F^2$ and subtract the second:
$$\int_0^{k_F}\frac{k_F^2-k^2}{\sqrt{k_0^2-k^2}}\,dk=\left(k_F^2-\frac{k_0^2}{2}\right)\theta_F+\frac{k_F}{2}\sqrt{k_0^2-k_F^2}.$$
The neutral step position is
$$\boxed{a=\frac{3\pi}{8k_F}-\frac{3}{k_F^3}\left[\left(\frac{k_F^2}{2}-\frac{k_0^2}{4}\right)\arcsin\frac{k_F}{k_0}+\frac{k_F}{4}\sqrt{k_0^2-k_F^2}\right]}$$

## Problem 7. Limits, sign and slope

(a) Find $a$ for $W=0$ and for $k_0\to\infty$, with the leading correction in the second case.

(b) Show that $a>0$ for $W>0$.

(c) Find $da/dW$ at fixed $E_F$.

**Solution.** (a) For $W=0$, $k_0=k_F$ and $\theta_F=\pi/2$. The square root vanishes, and the bracket equals $(k_F^2/4)(\pi/2)$. Then
$$a=\frac{3\pi}{8k_F}-\frac{3\pi}{8k_F}=0 .$$
For large $k_0$, replace $1/\sqrt{k_0^2-k^2}$ by its leading term $1/k_0$ in Problem 5(b). The integral becomes $2k_F^3/3k_0$, so
$$a\simeq\frac{3\pi}{8k_F}-\frac1{k_0}\;\to\;\frac{3\pi}{8k_F}.$$
In the hard-wall limit the whole offset comes from $J$ of Problem 4.

The table compares the closed form with this two-term expression.

| $k_0/k_F$ | $k_Fa$, closed form | $3\pi/8-k_F/k_0$ |
|---|---|---|
| 3/2 | 0.476 | 0.511 |
| 2 | 0.664 | 0.678 |
| 4 | 0.927 | 0.928 |

The difference between the two columns falls from row to row.

(b) Since $a=0$ at $k_0=k_F$, the constant $3\pi/8k_F$ can be written as the integral term taken at $k_0=k_F$. Hence
$$a=\frac{3}{2k_F^3}\int_0^{k_F}(k_F^2-k^2)\left[\frac1{\sqrt{k_F^2-k^2}}-\frac1{\sqrt{k_0^2-k^2}}\right]dk .$$
For $k_0>k_F$ the integrand is positive for $0\le k<k_F$, so $a>0$. The subtracted fraction decreases as $k_0$ grows, so $a$ rises with $k_0$. Together with (a),
$$0<a<\frac{3\pi}{8k_F}\qquad(0<W<\infty).$$

(c) Differentiating the boxed form gives
$$\frac{da}{dk_0}=\frac{3}{2k_F^3}\left[k_0\theta_F-\frac{k_F}{k_0}\sqrt{k_0^2-k_F^2}\right].$$
From $k_0^2=2m(E_F+W)/\hbar^2$ follows $dk_0/dW=m/(\hbar^2k_0)$. The product is
$$\frac{da}{dW}=\frac{3m}{2\hbar^2k_F^3}\left[\theta_F-\frac{k_F}{k_0^2}\sqrt{k_0^2-k_F^2}\right].$$

## Problem 8. Application to a model metal line

The flat top face of a model metal line borders on vacuum. Treat the metal as jellium with free-electron mass, an assumed Fermi energy $E_F=$ 3.2 eV and an assumed work function $W=$ 2.75 eV.

(a) Find the phase shift at the Fermi wave number.

(b) Find the neutral step position and compare it with the hard-wall value.

(c) Find the shift of the step per change in work function.

(d) The finite step is placed at the hard-wall position $b=3\pi/8k_F$ by mistake. Find the surplus electrons and the field they leave in the vacuum.

**Solution.** (a) The step height is $V_0=E_F+W=$ 5.95 eV. The wave numbers are

- $k_F=\sqrt{2mE_F}/\hbar=$ 0.916 Å$^{-1}$,
- $k_0=\sqrt{2mV_0}/\hbar=$ 1.25 Å$^{-1}$.

Their ratio is $k_0/k_F=$ 1.36. An electron that hits the surface head-on at the Fermi energy has
$$\delta(k_F)=\arcsin\frac{k_F}{k_0},$$
which is 0.823 rad, or 47.2 degrees.

(b) The two parts of the boxed formula of Problem 6 are

- hard-wall part: $3\pi/8k_F=$ 1.29 Å,
- part due to the finite height: 0.853 Å, to be subtracted.

The neutral position is
$$a=\ \text{0.432 Å}.$$
The step lies outside the jellium edge, at 0.336 of the hard-wall distance.

(c) The slope of Problem 7(c) is $da/dW=$ 0.0830 Å/eV at fixed $E_F$. It is positive: a higher work function moves the neutral step outwards.

(d) The density is $\bar n=k_F^3/3\pi^2=$ 26.0 nm$^{-3}$. By Problem 5(c) the surplus is
$$\bar n(b-a)=\ \text{2.22 electrons per nm}^2 .$$
Take the field deep in the metal as zero. Gauss's law for a plane surface then gives a vacuum field of magnitude
$$\frac{e\,\bar n(b-a)}{\varepsilon_0}=\ \text{40.1 V/nm},$$
directed towards the metal, because the surplus charge is negative. Placing the step at $a$ removes this field.